# Oxide Stack Capacitance from Potentials at Two Opposite Displacement Fields: test program

```python
"""
Result under test: for a stack between metals in a uniform displacement field D,
    r(z) = -eps0 d/dz [phi(z;+D) - phi(z;-D)] / (2D),
    1/C  = (1/eps0) * integral of smoothed r(z), from metal interior to metal interior.
phi is the planar-averaged potential, r the local inverse relative permittivity,
and C the small-signal capacitance per area. The test system consists of Gaussian
charge sheets with electronic and ionic displacements, relaxed by energy minimisation.
Internal units: nm, V, elementary charge e; energy per area is eV/nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.special import ndtr

EPS = sc.epsilon_0 * 1e-9 / sc.e        # e/(V nm)
TO_UC = sc.e * 1e20                     # e/nm^2 to microC/cm^2
WIDTH = 0.10                           # Gaussian standard deviation, nm
DZ = 0.005                             # grid spacing, nm
A_METAL, A_LOW, A_HIGH = 0.20, 0.20, 0.25
N_METAL, N_LOW, N_HIGH = 16, 5, 10
CHI_LOW = (1.1, 1.8)                    # electronic, ionic susceptibility
CHI_HIGH = (3.0, 16.0)
SHEET_CHARGE = -10.0                   # mobile charge per sheet, e/nm^2
DIPOLE_CHARGE = 0.10                   # fixed interface dipole sheets, e/nm^2


def gaussian(t):
    return np.exp(-0.5 * t * t) / np.sqrt(2 * np.pi)


def build(n_high):
    """Metal / low-permittivity oxide / high-permittivity oxide / metal."""
    low_end = N_LOW * A_LOW
    end = low_end + n_high * A_HIGH
    rows = []                          # centre, spring, cubic, quartic, ionic

    def add_metal(start):
        for j in range(N_METAL):
            rows.append((start + (j + 0.5) * A_METAL, 0.0, 0.0, 0.0, False))

    def add_oxide(start, count, spacing, chi, polar_index):
        for j in range(count):
            centre = start + (j + 0.5) * spacing
            for ionic in (False, True):
                spring = SHEET_CHARGE**2 / (EPS * spacing * chi[int(ionic)])
                polar = ionic and j == polar_index
                cubic = 50.0 if polar else 0.0
                quartic = (2500.0 if polar else 1.0 / 0.03**2) if ionic else 0.0
                rows.append((centre, spring, cubic, quartic, ionic))

    add_metal(-N_METAL * A_METAL)
    add_oxide(0.0, N_LOW, A_LOW, CHI_LOW, N_LOW - 1)
    add_oxide(low_end, n_high, A_HIGH, CHI_HIGH, 0)
    add_metal(end)
    data = np.array([row[:4] for row in rows])
    z_min = -N_METAL * A_METAL - 1.0
    z_max = end + N_METAL * A_METAL + 1.0
    count = int(round((z_max - z_min) / DZ))
    stack = dict(
        centre=data[:, 0], spring=data[:, 1], cubic=data[:, 2],
        quartic=data[:, 3], ionic=np.array([row[4] for row in rows]),
        charge=np.full(len(rows), SHEET_CHARGE), end=end,
        z=z_min + DZ * np.arange(count + 1),
        left=-N_METAL * A_METAL / 2, right=end + N_METAL * A_METAL / 2)
    stack["fixed_z"] = np.r_[data[:, 0], low_end - 0.1, low_end + 0.1]
    stack["fixed_q"] = np.r_[-stack["charge"], DIPOLE_CHARGE, -DIPOLE_CHARGE]
    return stack


def field(stack, u, displacement):
    z = stack["z"][:, None]
    moving = ndtr((z - stack["centre"] - u) / WIDTH) @ stack["charge"]
    fixed = ndtr((z - stack["fixed_z"]) / WIDTH) @ stack["fixed_q"]
    return (displacement + moving + fixed) / EPS


def potential(stack, u, displacement, points):
    """Analytic potential of all Gaussian sheets and the imposed field."""
    points = np.atleast_1d(points)
    centres = np.r_[stack["centre"] + u, stack["fixed_z"]]
    charges = np.r_[stack["charge"], stack["fixed_q"]]
    t = (points[:, None] - centres) / WIDTH
    integral = WIDTH * (t * ndtr(t) + gaussian(t)) @ charges
    return -(displacement * points + integral) / EPS


def relax(stack, displacement, start=None, free=None):
    """Newton minimisation; returns displacements, Hessian and energy."""
    u = np.zeros(len(stack["centre"])) if start is None else start.copy()
    active = np.arange(len(u)) if free is None else np.flatnonzero(free)
    q, k = stack["charge"], stack["spring"]
    c, b = stack["cubic"], stack["quartic"]
    converged = False
    for _ in range(60):
        e_field = field(stack, u, displacement)
        t = (stack["z"][:, None] - stack["centre"] - u) / WIDTH
        g = gaussian(t) / WIDTH
        gradient = k * (u + c * u**2 + b * u**3) - q * (e_field @ g) * DZ
        hessian = np.outer(q, q) * (g.T @ g) * DZ / EPS
        diagonal = k * (1 + 2 * c * u + 3 * b * u**2)
        diagonal -= q * (e_field @ (g * t / WIDTH)) * DZ
        hessian += np.diag(diagonal)
        if converged:
            break
        step = np.linalg.solve(hessian[np.ix_(active, active)], -gradient[active])
        u[active] += step
        converged = np.max(np.abs(step)) < 1e-11
    assert converged
    assert np.linalg.eigvalsh(hessian)[0] > 0
    spring_energy = np.sum(k * (u**2 / 2 + c * u**3 / 3 + b * u**4 / 4))
    energy = spring_energy + EPS / 2 * trapezoid(e_field**2, dx=DZ)
    return u, hessian, energy


def voltage(stack, u, displacement):
    ends = np.array([stack["left"], stack["right"]])
    values = potential(stack, u, displacement, ends)
    return values[0] - values[1]


def linear_length(stack, u, hessian):
    """eps0/C from the zero-field Hessian."""
    q = stack["charge"]
    response = np.linalg.solve(hessian, q / EPS)
    inside = (ndtr((stack["right"] - stack["centre"] - u) / WIDTH)
              - ndtr((stack["left"] - stack["centre"] - u) / WIDTH))
    return stack["right"] - stack["left"] - np.sum(q * inside * response)


def bulk_inverse(spacing, susceptibility):
    m = np.arange(-8, 9)
    overlap = np.sum(np.exp(-(2 * np.pi * m * WIDTH / spacing)**2))
    return 1 - susceptibility / (1 + overlap * susceptibility)


stack = build(N_HIGH)
D = 0.5 / TO_UC
u_zero, hessian_zero, energy_zero = relax(stack, 0.0)
v_zero = voltage(stack, u_zero, 0.0)
solutions = {}
for factor in (1.0, 0.5, 0.25, 0.125):
    for sign in (-1, 1):
        solutions[sign * factor] = relax(stack, sign * factor * D, u_zero)


def central_length(factor):
    plus = voltage(stack, solutions[factor][0], factor * D)
    minus = voltage(stack, solutions[-factor][0], -factor * D)
    return EPS * (plus - minus) / (2 * factor * D)


def one_sided_length(factor):
    plus = voltage(stack, solutions[factor][0], factor * D)
    return EPS * (plus - v_zero) / (factor * D)


# The algorithm: opposite potentials, then two box averages.
u_plus, u_minus = solutions[1.0][0], solutions[-1.0][0]
z = stack["z"]
phi_plus = potential(stack, u_plus, D, z)
phi_minus = potential(stack, u_minus, -D, z)
R = -EPS * (phi_plus - phi_minus) / (2 * D)
n_first, n_second = int(round(A_LOW / DZ)), int(round(A_HIGH / DZ))
first = (R[n_first:] - R[:-n_first]) / (n_first * DZ)
weights = np.ones(n_second + 1)
weights[[0, -1]] = 0.5
weights /= weights.sum()
smooth = np.convolve(first, weights, mode="valid")
trim = (n_first + n_second) // 2
z_smooth = z[trim:-trim]


def integrate_profile(start, end):
    i = int(round((start - z_smooth[0]) / DZ))
    j = int(round((end - z_smooth[0]) / DZ))
    return trapezoid(smooth[i:j + 1], dx=DZ)


def profile_at(point):
    return smooth[int(round((point - z_smooth[0]) / DZ))]


length = integrate_profile(stack["left"], stack["right"])
shifted = integrate_profile(stack["left"] + A_METAL, stack["right"] - A_METAL)
face_cut = integrate_profile(0.0, stack["end"])
linear = linear_length(stack, u_zero, hessian_zero)
assert abs(length / linear - 1) < 2e-3  # finite D and finite metal thickness
assert abs(length / central_length(1.0) - 1) < 1e-3
assert abs(shifted / length - 1) < 1e-3
assert abs(face_cut - length) > 10 * abs(length - central_length(1.0))

# Energy curvature gives the whole cell, including its outer vacuum.
h = 0.25 * D
energy_length = EPS * (solutions[0.25][2] + solutions[-0.25][2]
                       - 2 * energy_zero) / h**2
outer = z[[0, -1]]
p = potential(stack, solutions[0.25][0], h, outer)
m = potential(stack, solutions[-0.25][0], -h, outer)
outer_length = EPS * ((p[0] - p[1]) - (m[0] - m[1])) / (2 * h)
assert abs(energy_length / outer_length - 1) < 1e-4

# Error orders: opposite fields quadratic, zero-field reference linear.
central_ratio = (central_length(0.5) - linear) / (central_length(0.25) - linear)
single_ratio = (one_sided_length(0.25) - linear) / (one_sided_length(0.125) - linear)
assert 3.5 < central_ratio < 4.5
assert 1.7 < single_ratio < 2.4

# Bulk plateau and the extra inverse capacitance of four added layers.
inverse_low = bulk_inverse(A_LOW, sum(CHI_LOW))
inverse_high = bulk_inverse(A_HIGH, sum(CHI_HIGH))
low_end = N_LOW * A_LOW
high_mid = (low_end + stack["end"]) / 2
assert abs(profile_at(high_mid) / inverse_high - 1) < 0.02
thick = build(N_HIGH + 4)
u_thick, hessian_thick, _ = relax(thick, 0.0)
added = linear_length(thick, u_thick, hessian_thick) - linear
assert abs(added / (4 * A_HIGH * inverse_high) - 1) < 0.01
raw = EPS * (field(stack, u_plus, D) - field(stack, u_minus, -D)) / (2 * D)
middle = np.abs(z - high_mid) <= A_HIGH
assert raw[middle].min() < 0

# Electronic response with ions held at their zero-field positions.
mobile = ~stack["ionic"]
u_fp = relax(stack, D, u_zero, mobile)[0]
u_fm = relax(stack, -D, u_zero, mobile)[0]
frozen = EPS * (voltage(stack, u_fp, D) - voltage(stack, u_fm, -D)) / (2 * D)
assert frozen > length

# Main values and sizes of neglected effects at 1 V.
capacitance = sc.epsilon_0 / (length * 1e-9) * 100  # microF/cm^2
series = low_end * inverse_low + (stack["end"] - low_end) * inverse_high
v_plus, v_minus = voltage(stack, u_plus, D), voltage(stack, u_minus, -D)
single_length = EPS * v_plus / D
D_one = EPS / length                  # charge density at 1 V, e/nm^2
field_low = D_one / EPS * inverse_low  # V/nm
field_high = D_one / EPS * inverse_high
x = np.linspace(0, low_end, 2001)
y = np.linspace(0, stack["end"] - low_end, 2001)
barrier_low, barrier_high = 3.1, 1.5  # rough conduction-band barriers, eV
mass_low, mass_high = 0.5, 0.15       # rough tunnelling masses
height_low = np.maximum(barrier_low - field_low * x, 0)
height_high = np.maximum(barrier_high - field_low * low_end - field_high * y, 0)
decay_low = np.sqrt(2 * mass_low * sc.m_e * sc.e * height_low) / sc.hbar
decay_high = np.sqrt(2 * mass_high * sc.m_e * sc.e * height_high) / sc.hbar
exponent = 2e-9 * (trapezoid(decay_low, x) + trapezoid(decay_high, y))
transmission = np.exp(-exponent)
attempt_rate = 1e13                   # rough, 1/s
leakage = D_one * 1e14 * sc.e * attempt_rate * transmission
kappa_si, mass_si = 11.7, 0.916
density_si = D_one * 1e18             # inversion electrons, 1/m^2
inverse_size = (12 * mass_si * sc.m_e * sc.e**2 * (11 / 32) * density_si
                / (kappa_si * sc.epsilon_0 * sc.hbar**2))**(1 / 3)
centroid = 3 / inverse_size * 1e9
c_loss = 1 - length / (length + centroid / kappa_si)
temp_coefficient, temp_rise = 2e-4, 60.0  # rough 1/K, K
thermal = (stack["end"] - low_end) * inverse_high / length
thermal *= temp_coefficient * temp_rise

print(f"SiO2-like, HfO2-like thickness: {low_end:.2f}, {stack['end']-low_end:.2f} nm")
print(f"Plane spacings, SiO2-like and HfO2-like: {A_LOW:.2f}, {A_HIGH:.2f} nm")
print(f"Gaussian sheet width: {WIDTH:.2f} nm")
print(f"Susceptibilities SiO2-like, electronic and ionic: {CHI_LOW}")
print(f"Susceptibilities HfO2-like, electronic and ionic: {CHI_HIGH}")
print(f"Applied D: +/- {D*TO_UC:.3f} microC/cm2")
print(f"Metal reference points: {stack['left']:.2f}, {stack['right']:.2f} nm")
print(f"Voltage at +D, zero, -D: {v_plus:.6f}, {v_zero:.6f}, {v_minus:.6f} V")
print(f"Largest field-induced ionic shift: "
      f"{np.max(np.abs((u_plus-u_zero)[stack['ionic']]))*1000:.4f} pm")
for name, point in (("left metal", stack["left"]), ("left oxide face", 0.0),
                    ("SiO2-like middle", low_end / 2), ("internal interface", low_end),
                    ("HfO2-like middle", high_mid), ("right oxide face", stack["end"])):
    print(f"Smoothed inverse permittivity, {name}: {profile_at(point):.5f}")
print(f"Raw inverse permittivity range, HfO2-like middle: "
      f"{raw[middle].min():.5f} to {raw[middle].max():.5f}")
print(f"Bulk relative permittivities: {1/inverse_low:.4f}, {1/inverse_high:.4f}")
print(f"Integral S of smoothed profile: {length:.6f} nm")
print(f"S from unsmoothed voltages: {central_length(1.0):.6f} nm")
print(f"S from zero-field Hessian: {linear:.6f} nm")
print(f"S with both metal endpoints moved inward 0.20 nm: {shifted:.6f} nm")
print(f"Capacitance: {capacitance:.4f} microF/cm2")
print(f"Equivalent SiO2 thickness (3.9 S): {3.9*length:.4f} nm")
print(f"Bulk series S and interface term: {series:.6f}, {length-series:.6f} nm")
print(f"Added S for 1.00 nm HfO2-like oxide: {added:.6f} nm")
print(f"S cut at oxide faces, error: {face_cut:.6f} nm, {100*(face_cut/length-1):.2f} %")
print(f"S from +D alone, error: {single_length:.6f} nm, "
      f"{100*(single_length/length-1):.2f} %")
print(f"S from +D minus zero field: {one_sided_length(1.0):.6f} nm")
print(f"Error ratio on doubling D, opposite fields: {central_ratio:.3f}")
print(f"Error ratio on doubling D, zero-field reference: {single_ratio:.3f}")
print(f"Whole-cell S, energy and potential: {energy_length:.6f}, {outer_length:.6f} nm")
print(f"Frozen-ion S and capacitance: {frozen:.6f} nm, "
      f"{sc.epsilon_0/(frozen*1e-9)*100:.4f} microF/cm2")
print(f"Error from opposite 1 mV voltage errors: {100*2e-3/(v_plus-v_minus):.3f} %")
print(f"Charge density at 1 V: {D_one*TO_UC:.3f} microC/cm2")
print(f"Bulk fields at 1 V: {field_low*10:.2f}, {field_high*10:.2f} MV/cm")
print(f"Fractions of rough breakdown fields 10 and 4 MV/cm: "
      f"{field_low:.2f}, {field_high*10/4:.2f}")
print(f"Rough barriers: {barrier_low:.1f}, {barrier_high:.1f} eV; "
      f"masses: {mass_low:.2f}, {mass_high:.2f} m_e")
print(f"WKB transmission at 1 V: {transmission:.2e}")
print(f"Rough leakage at attempt rate {attempt_rate:.0e} 1/s: {leakage:.2e} A/cm2")
print(f"Si inversion centroid: {centroid:.3f} nm; rough C loss: {100*c_loss:.1f} %")
print(f"Rough C drift for {temp_rise:.0f} K at {temp_coefficient:.0e} 1/K: "
      f"{100*thermal:.2f} %")
print("all good")
```

Printed output:

```
SiO2-like, HfO2-like thickness: 1.00, 2.50 nm
Plane spacings, SiO2-like and HfO2-like: 0.20, 0.25 nm
Gaussian sheet width: 0.10 nm
Susceptibilities SiO2-like, electronic and ionic: (1.1, 1.8)
Susceptibilities HfO2-like, electronic and ionic: (3.0, 16.0)
Applied D: +/- 0.500 microC/cm2
Metal reference points: -1.60, 5.10 nm
Voltage at +D, zero, -D: 0.269682, 0.055263, -0.159830 V
Largest field-induced ionic shift: 0.6682 pm
Smoothed inverse permittivity, left metal: 0.00019
Smoothed inverse permittivity, left oxide face: 0.10522
Smoothed inverse permittivity, SiO2-like middle: 0.25436
Smoothed inverse permittivity, internal interface: 0.14879
Smoothed inverse permittivity, HfO2-like middle: 0.05327
Smoothed inverse permittivity, right oxide face: 0.01830
Raw inverse permittivity range, HfO2-like middle: -0.02726 to 0.13381
Bulk relative permittivities: 3.8991, 18.7797
Integral S of smoothed profile: 0.380307 nm
S from unsmoothed voltages: 0.380298 nm
S from zero-field Hessian: 0.380245 nm
S with both metal endpoints moved inward 0.20 nm: 0.380264 nm
Capacitance: 2.3282 microF/cm2
Equivalent SiO2 thickness (3.9 S): 1.4832 nm
Bulk series S and interface term: 0.389590, -0.009283 nm
Added S for 1.00 nm HfO2-like oxide: 0.053249 nm
S cut at oxide faces, error: 0.377974 nm, -0.61 %
S from +D alone, error: 0.477563 nm, 25.57 %
S from +D minus zero field: 0.379702 nm
Error ratio on doubling D, opposite fields: 4.000
Error ratio on doubling D, zero-field reference: 1.977
Whole-cell S, energy and potential: 2.250952, 2.250954 nm
Frozen-ion S and capacitance: 1.079813 nm, 0.8200 microF/cm2
Error from opposite 1 mV voltage errors: 0.466 %
Charge density at 1 V: 2.328 microC/cm2
Bulk fields at 1 V: 6.74, 1.40 MV/cm
Fractions of rough breakdown fields 10 and 4 MV/cm: 0.67, 0.35
Rough barriers: 3.1, 1.5 eV; masses: 0.50, 0.15 m_e
WKB transmission at 1 V: 2.03e-09
Rough leakage at attempt rate 1e+13 1/s: 4.74e-02 A/cm2
Si inversion centroid: 1.343 nm; rough C loss: 23.2 %
Rough C drift for 60 K at 2e-04 1/K: 0.42 %
all good
```
